**Relative growth of angular modes on a conducting discharge column**

The program tests the law $d\ln a_m/d\ln R=\eta(m-1)-1$, where $R$ is the mean radius, $a_m$ the amplitude of angular mode $m$ divided by $R$, and $\eta$ the power of the field in the normal growth speed. It obtains the field on the deformed column from a surface-charge integral equation and advances the full nonlinear front in time. For three values of $\eta$, six modes and two voltage histories, it asserts that the measured exponents agree with the law; the largest deviation is 2.7e-05. It also asserts the formulas for a finite outer electrode, a cutoff field, frozen space charge and axial modulation, each against a separate numerical solution. With the outer electrode at 1.5 radii and $\eta=0.6$, mode 2 grows although $\eta(m-1)<1$. In the worked example the radius doubles from 10 to 20 µm: mode 2 falls from 0.50 % to 0.379 % of the radius, while mode 3 rises to 0.574 %. For mode 6 the full front gives 1.966 % against 2.000 % from the linear law. Of the effects neglected in this example, at the values assumed, axial structure alone reverses the verdict for mode 2, and only at the larger radius.

## Numerical verification

```python
# Result under test: a conducting column of mean radius R, whose surface moves
# along its normal at speed K*E**eta, has relative mode amplitudes
#     a_m  proportional to  R**(eta*(m-1) - 1),
# so mode m grows relative to R only if eta*(m-1) > 1 (remote outer electrode).
# Symbols: r(theta) = R*(1 + a_m*cos(m*theta)); E = surface field;
# L = radius of the grounded outer electrode; V = voltage of the column.
# Tests use R = 1 at the start and K = 1; the example uses engineering units.
from functools import lru_cache
import numpy as np
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp
from scipy.special import kv, kvp


@lru_cache(maxsize=None)
def angular_tables(N):
    """Angles, wave numbers and quadrature weights for the log singularity."""
    n = N // 2
    t = 2 * np.pi * np.arange(N) / N
    diff = t[:, None] - t[None, :]
    weights = -(np.pi / n**2) * np.cos(n * diff)
    for k in range(1, n):
        weights -= (2 * np.pi / n) * np.cos(k * diff) / k
    chord = 4 * np.sin(diff / 2)**2
    np.fill_diagonal(chord, 1.0)
    wave = np.fft.fftfreq(N, 1.0 / N)
    wave[n] = 0.0
    return t, wave, weights, chord


def surface_field(r, L, V):
    """Field on the conductor r(theta) from its surface-charge integral equation.
    The Green function vanishes on the outer circle of radius L."""
    N = len(r)
    t, wave, weights, chord = angular_tables(N)
    slope = np.fft.ifft(1j * wave * np.fft.fft(r)).real
    arc = np.sqrt(r**2 + slope**2)
    z = r * np.exp(1j * t)
    dist2 = np.abs(z[:, None] - z[None, :])**2
    np.fill_diagonal(dist2, arc**2)
    smooth = 0.5 * np.log(dist2 / chord)
    image = np.log(np.abs(L - z[:, None] * z.conj()[None, :] / L))
    matrix = -(0.5 * weights + (2 * np.pi / N) * (smooth - image)) / (2 * np.pi)
    charge = np.linalg.solve(matrix, V * np.ones(N))
    return charge / arc, arc / r


def cosine_part(f, m):
    return 2 * np.fft.fft(f)[m].real / len(f)


def grow(m, eta, a0, voltage, L=500.0, N=32, cutoff=0.0, h=0.02, end=2.0):
    """Advance the full nonlinear front; return relative amplitude and radius.
    N points carry wave numbers up to N/2: finite amplitudes need several
    harmonics of m below that limit."""
    t = angular_tables(N)[0]
    r = 1 + a0 * np.cos(m * t)

    def rate(shape):
        E, stretch = surface_field(shape, L, voltage(shape.mean()))
        return (E - cutoff)**eta * stretch

    while r.mean() < end - 1e-9:
        k1 = rate(r)
        dt = min(h * r.mean(), end - r.mean()) / k1.mean()
        k2 = rate(r + dt * k1 / 2)
        k3 = rate(r + dt * k2 / 2)
        k4 = rate(r + dt * k3)
        r = r + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    return cosine_part(r, m) / r.mean(), r.mean()


def measured_exponent(m, eta, voltage, a0=1e-6, **options):
    a, R = grow(m, eta, a0, voltage, **options)
    return np.log(a / a0) / np.log(R)


def constant_voltage(R):
    return np.log(500.0)


def constant_field(R):
    return R * np.log(500.0 / R)


def field_response(m, L, a=1e-5, N=64):
    """Relative field modulation per relative radius modulation."""
    t = angular_tables(N)[0]
    E, _ = surface_field(1 + a * np.cos(m * t), L, 1.0)
    return cosine_part(E, m) / E.mean() / a


# Circular state: field of a coaxial column.
E_circle, _ = surface_field(np.full(32, 2.0), 500.0, 3.0)
assert np.allclose(E_circle, 3.0 / (2.0 * np.log(250.0)), rtol=1e-9)

# Surface field of a deformed column, remote and near outer electrode.
remote = {m: field_response(m, 1e4) for m in range(1, 7)}
for m in remote:
    assert abs(remote[m] - (m - 1)) < 1e-5
for L in (1.5, 3.0):
    for m in range(1, 5):
        formula = m / np.tanh(m * np.log(L)) - 1
        assert abs(field_response(m, L) - formula) < 1e-5

# Growth law from the moving front, for two voltage histories.
# Tolerance covers the time step and the outer electrode at 500 radii.
worst = 0.0
table = {}
for eta in (0.6, 1.0, 1.5):
    for m in range(1, 7):
        for voltage in (constant_voltage, constant_field):
            p = measured_exponent(m, eta, voltage)
            worst = max(worst, abs(p - (eta * (m - 1) - 1)))
            table[eta, m] = p
assert worst < 5e-4

# A near electrode lets a mode grow although eta*(m-1) < 1.
near_growth = measured_exponent(2, 0.6, lambda R: 1.0, L=1.5, end=1.02)
near_formula = 0.6 * (2 / np.tanh(2 * np.log(1.5)) - 1) - 1
assert near_growth > 0 and abs(near_growth - near_formula) < 0.1  # R moves 2 %

# Growth law with a cutoff field: the local exponent replaces eta.
for m in (2, 3, 5):
    p = measured_exponent(m, 0.6, constant_field, cutoff=0.25)
    assert abs(p - (0.6 / 0.75 * (m - 1) - 1)) < 5e-4


def response_with_charge(m, s, a=1e-5, N=64, modes=16):
    """Poisson problem outside the deformed column, s = rho*R/(eps*E0)."""
    t = angular_tables(N)[0]
    r = 1 + a * np.cos(m * t)
    A = 1 - s / 2
    k = np.arange(1, modes + 1)
    basis = r[:, None]**(-k) * np.cos(np.outer(t, k))
    columns = np.column_stack([np.ones(N), basis])
    b = np.linalg.lstsq(columns, s * r**2 / 4 + A * np.log(r), rcond=None)[0][1:]
    radial = s * r / 2 + A / r + (basis / r[:, None]) @ (k * b)
    sine = r[:, None]**(-k - 1) * np.sin(np.outer(t, k))
    E = np.hypot(radial, sine @ (k * b))
    return cosine_part(E, m) / E.mean() / a


for m in (1, 2, 3, 5):
    for s in (0.05, 0.4):
        assert abs(response_with_charge(m, s) - (m - 1 + s)) < 1e-5


def axial_factor(m, x):
    """Replaces m when the surface also varies along the axis, x = k*R."""
    return -x * kvp(m, x) / kv(m, x)


# Integrate the radial equation inward for g = -r*F'/F of the decaying solution.
for m in (2, 3):
    for x in (0.5, 1.0, 2.0):
        sol = solve_ivp(lambda u, g: g**2 - m**2 - np.exp(2 * u),
                        (np.log(20.0), np.log(x)), [20.5],
                        method="LSODA", rtol=1e-9, atol=1e-10)
        assert sol.success and abs(sol.y[0, -1] - axial_factor(m, x)) < 1e-5

# Worked example: rough round parameters for a column in polyethylene.
R0, R1, L_um = 10.0, 20.0, 5000.0          # micrometres
E_MV = 4.0                                 # MV/cm, held at the surface
eta, a0 = 0.6, 0.005
front_speed = 10.0                         # micrometres per second
eps = 2.3 * epsilon_0
E_SI = E_MV * 1e8
V0 = E_SI * R0 * 1e-6 * np.log(L_um / R0) / 1e3
V1 = E_SI * R1 * 1e-6 * np.log(L_um / R1) / 1e3
m_c = 1 + 1 / eta

print("Measured relative exponents d ln a/d ln R (moving front):")
for e in (0.6, 1.0, 1.5):
    print(f" eta={e}: " + ", ".join(f"m={m}: {table[e, m]:+.3f}" for m in range(1, 7)))
print(f"Largest deviation from eta(m-1)-1: {worst:.1e}")
print(f"Near electrode L/R=1.5, eta=0.6, m=2: measured {near_growth:+.3f}, "
      f"formula at start {near_formula:+.3f}")
print(f"Example: R {R0:.0f} to {R1:.0f} um, L {L_um/1000:.0f} mm, "
      f"E {E_MV:.1f} MV/cm, eta {eta}")
print(f"Voltage at start and end: {V0:.1f} and {V1:.1f} kV")
print(f"Front speed {front_speed:.0f} um/s, doubling time {(R1-R0)/front_speed:.2f} s")
print(f"Critical mode number 1+1/eta: {m_c:.3f}; "
      f"first growing mode: {int(np.floor(m_c)) + 1}")
print(f"Initial amplitude: {100*a0:.2f} % = {1000*a0*R0:.0f} nm")

# Separate the effect of the surface grid from that of the time step.
ladder = [100 * grow(6, eta, a0, constant_field, N=n)[0] for n in (32, 64, 96)]
half_step = 100 * grow(6, eta, a0, constant_field, N=32, h=0.01)[0]
print("m=6 final amplitude on 32, 64, 96 points: "
      + ", ".join(f"{value:.5f}" for value in ladder) + " %")
print(f"m=6 on 32 points with half the time step: {half_step:.5f} %")

for m in (2, 3, 6):
    p = eta * (m - 1) - 1
    linear = a0 * (R1 / R0)**p
    coarse, _ = grow(m, eta, a0, constant_field, N=64)
    full, _ = grow(m, eta, a0, constant_field, N=96, h=0.01)
    print(f" m={m}: exponent {p:+.2f}, final linear {100*linear:.3f} % = "
          f"{1000*linear*R1:.1f} nm")
    print(f"      full front {100*full:.3f} %, refinement shift "
          f"{100*abs(full-coarse):.1e} % of R")
    assert abs(full / linear - 1) < 0.05   # finite amplitude, second order in m*a
    assert abs(full / coarse - 1) < 1e-3
    last_linear = linear

print("Neglected effects (exponents for m=2 and m=3):")
wall = [eta * (m / np.tanh(m * np.log(L_um / R1)) - m) for m in (2, 3)]
print(f" outer electrode, change at end: {wall[0]:.1e}, {wall[1]:.1e}")
E_cut = 1.0                                # MV/cm, rough
eta_local = eta / (1 - E_cut / E_MV)
print(f" cutoff {E_cut:.1f} MV/cm: local eta {eta_local:.3f}, exponents "
      f"{eta_local-1:+.3f}, {2*eta_local-1:+.3f}")
rho = 30.0                                 # C/m3, rough
wavelength = 60.0                          # micrometres along the axis
for R in (R0, R1):
    s = rho * R * 1e-6 / (eps * E_SI)
    print(f" space charge {rho:.0f} C/m3, R={R:.0f} um: shift {s:.3f}, exponents "
          f"{eta*(1+s)-1:+.3f}, {eta*(2+s)-1:+.3f}")
for R in (R0, R1):
    x = 2 * np.pi * R / wavelength
    g2, g3 = axial_factor(2, x), axial_factor(3, x)
    print(f" axial wavelength {wavelength:.0f} um, R={R:.0f} um: factors {g2:.3f}, "
          f"{g3:.3f}, exponents {eta*(g2-1)-1:+.3f}, {eta*(g3-1)-1:+.3f}")
sigma = 1e-3                               # S/m, rough conductivity of the column
ratio = eps * front_speed / (sigma * R0)
print(f" column conductivity {sigma:.0e} S/m: inner/outer field about {ratio:.1e}")
print(f" first-order estimate (too high) of crest field for m=6 at end: {E_MV*(1+5*last_linear):.2f} MV/cm")
print(f" arc wavelength for m=6 at start: {2*np.pi*R0/6:.1f} um "
      f"(rough channel width 1 um)")
print("success")
```

Printed output:

```
Measured relative exponents d ln a/d ln R (moving front):
 eta=0.6: m=1: -1.000, m=2: -0.400, m=3: +0.200, m=4: +0.800, m=5: +1.400, m=6: +2.000
 eta=1.0: m=1: -1.000, m=2: +0.000, m=3: +1.000, m=4: +2.000, m=5: +3.000, m=6: +4.000
 eta=1.5: m=1: -1.000, m=2: +0.500, m=3: +2.000, m=4: +3.500, m=5: +5.000, m=6: +6.500
Largest deviation from eta(m-1)-1: 2.7e-05
Near electrode L/R=1.5, eta=0.6, m=2: measured +0.221, formula at start +0.191
Example: R 10 to 20 um, L 5 mm, E 4.0 MV/cm, eta 0.6
Voltage at start and end: 24.9 and 44.2 kV
Front speed 10 um/s, doubling time 1.00 s
Critical mode number 1+1/eta: 2.667; first growing mode: 3
Initial amplitude: 0.50 % = 50 nm
m=6 final amplitude on 32, 64, 96 points: 1.96940, 1.96603, 1.96592 %
m=6 on 32 points with half the time step: 1.96940 %
 m=2: exponent -0.40, final linear 0.379 % = 75.8 nm
      full front 0.379 %, refinement shift 1.6e-10 % of R
 m=3: exponent +0.20, final linear 0.574 % = 114.9 nm
      full front 0.574 %, refinement shift 5.7e-10 % of R
 m=6: exponent +2.00, final linear 2.000 % = 400.0 nm
      full front 1.966 %, refinement shift 1.1e-04 % of R
Neglected effects (exponents for m=2 and m=3):
 outer electrode, change at end: 6.1e-10, 1.5e-14
 cutoff 1.0 MV/cm: local eta 0.800, exponents -0.200, +0.600
 space charge 30 C/m3, R=10 um: shift 0.037, exponents -0.378, +0.222
 space charge 30 C/m3, R=20 um: shift 0.074, exponents -0.356, +0.244
 axial wavelength 60 um, R=10 um: factors 2.400, 3.249, exponents -0.160, +0.350
 axial wavelength 60 um, R=20 um: factors 3.180, 3.847, exponents +0.308, +0.708
 column conductivity 1e-03 S/m: inner/outer field about 2.0e-08
 first-order estimate (too high) of crest field for m=6 at end: 4.40 MV/cm
 arc wavelength for m=6 at start: 10.5 um (rough channel width 1 um)
success
```
